# Interface-state density from a continuum conductance peak: a program that tests the result

```python
"""
Result under test: a continuum of interface states of density D (per area and
energy) gives a parallel conductance Gp with
    Gp/omega = e^2 D ln(1 + x^2) / (2 x),   x = omega*tau,
whose maximum is about 0.402 e^2 D at x about 1.98. A peak of 0.10 uF/cm^2
then means D of about 1.6e12 per cm^2 per eV.
Symbols: tau = 1/(c n_s), c = capture coefficient, n_s = surface electron
density, f0 = equilibrium occupation, eps = (E - E_F)/kT.
Reduced responses are in units of e^2 D. Device parameters are rough typical
values for an unannealed thermal oxide on n-type silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import lambertw, expit

q, kB, eps0 = const.e, const.k, const.epsilon_0


def trapezoid(values, step):
    return step * (values.sum(axis=-1) - 0.5 * (values[..., 0] + values[..., -1]))


# Linear response summed over trap energies by quadrature
eps_step = 0.05
eps_grid = np.arange(-800, 801) * eps_step
occupation = expit(-eps_grid)
weight = expit(-eps_grid) * expit(eps_grid)


def response(x, density_shape=1.0):
    """Trap admittance divided by j*omega, in units of e^2 D."""
    x = np.atleast_1d(x)[:, None]
    return trapezoid(density_shape * weight / (1 + 1j * x * occupation), eps_step)


def loss_formula(x):
    return np.log1p(x**2) / (2 * x)


def find_peak(function):
    fit = minimize_scalar(lambda s: -function(np.exp(s)), bounds=(-3, 5),
                          method="bounded", options={"xatol": 1e-9})
    return np.exp(fit.x), -fit.fun


x_test = np.array([0.03, 0.3, 1.0, 2.0, 10.0, 300.0])
summed = response(x_test)
assert np.allclose(-summed.imag, loss_formula(x_test), rtol=1e-8)
assert np.allclose(summed.real, np.arctan(x_test) / x_test, rtol=1e-8)

# Maximum: Lambert-function result against direct search on the energy sum
z = -lambertw(-2 * np.exp(-2)).real / 2
x_peak, peak_factor = np.sqrt(1 / z - 1), np.sqrt(z * (1 - z))
x_search, factor_search = find_peak(lambda x: -response(x)[0].imag)
assert abs(x_search - x_peak) < 1e-5
assert abs(factor_search - peak_factor) < 1e-9


# Nonlinear rate equation in time, by the implicit trapezoidal rule
def time_response(x, amplitude, steps=2000, periods=7):
    """Fundamental of each trap's occupation per unit drive; time in tau."""
    level_step = 0.1
    levels = np.arange(-150, 151) * level_step
    emission = np.exp(levels)
    f = expit(-levels)
    dt = 2 * np.pi / x / steps
    fundamental = np.zeros(len(levels), dtype=complex)
    capture = 1.0
    for k in range(1, steps * periods + 1):
        phase = 2 * np.pi * k / steps
        new_capture = np.exp(amplitude * np.sin(phase))
        f = (f + dt / 2 * (capture + new_capture - (capture + emission) * f)) \
            / (1 + dt / 2 * (new_capture + emission))
        capture = new_capture
        if k > steps * (periods - 1):
            fundamental += f * (np.sin(phase) + 1j * np.cos(phase))
    fundamental *= 2 / steps / amplitude
    return levels, fundamental, trapezoid(fundamental, level_step)


levels, by_level, total = time_response(x_peak, 0.02)
f_level = expit(-levels)
linear_level = f_level * (1 - f_level) / (1 + 1j * x_peak * f_level)
assert np.max(np.abs(by_level - linear_level)) < 3e-4
assert abs(-total.imag / peak_factor - 1) < 1e-3

# Inversion of the stated peak, with two routes for the units
peak_uF = 0.10
peak_SI = peak_uF * 1e-2                           # F/m^2
D_SI = peak_SI / (peak_factor * q**2)              # 1/(J m^2)
D_cm = D_SI * q * 1e-4                             # 1/(eV cm^2)
hartree = const.physical_constants["Hartree energy"][0]
bohr = const.physical_constants["Bohr radius"][0]
peak_au = peak_SI * hartree * bohr**2 / q**2
D_au = peak_au / peak_factor
D_from_au = D_au / (hartree / q) / (bohr * 100)**2
assert abs(D_from_au / D_cm - 1) < 1e-8
assert round(D_cm / 1e12, 1) == 1.6
D_single = 2 * peak_SI / q * 1e-4

# Device example
T, t_ox, doping = 300.0, 5e-9, 1e22
bending, cross_section, velocity = 0.20, 1e-19, 1e5
k_ox, k_si, Nc, ni = 3.9, 11.7, 2.8e25, 1e16
vt = kB * T / q
n_s = doping * np.exp(-bending / vt)
tau = 1 / (cross_section * velocity * n_s)
f_peak = x_peak / (2 * np.pi * tau)
C_ox = k_ox * eps0 / t_ox
C_dep = np.sqrt(k_si * eps0 * q * doping / (2 * bending))
fermi_depth = vt * np.log(Nc / n_s)

x_sweep = np.exp(np.linspace(np.log(0.05), np.log(100), 1501))
omega = x_sweep / tau
trap_capacitance = q**2 * D_SI * response(x_sweep)


def meter(depletion, series_resistance=0.0):
    inner = 1j * omega * (depletion + trap_capacitance)
    return 1 / (1 / (1j * omega * C_ox) + 1 / inner + series_resistance)


def extract(admittance):
    Gm, Cm = admittance.real, admittance.imag / omega
    return omega * Gm * C_ox**2 / (Gm**2 + omega**2 * (C_ox - Cm)**2)


measured = meter(C_dep)
recovered = extract(measured)
for depletion in (C_dep, 2 * C_dep):
    assert np.allclose(extract(meter(depletion)), -trap_capacitance.imag, rtol=1e-7)
assert abs(recovered.max() / peak_SI - 1) < 1e-4
raw_peak = (measured.real / omega).max()
D_raw = raw_peak / (peak_factor * q) * 1e-4
assert D_raw < D_cm

# Shape of the curve five times above the peak frequency
shape_continuum = -response(5 * x_peak)[0].imag / factor_search
shape_single = (5 / (1 + 5**2)) / (1 / 2)


# Gaussian surface-potential fluctuations
def fluctuating_loss(x, sigma):
    u = np.linspace(-8 * sigma, 8 * sigma, 801)
    gauss = np.exp(-u**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
    return trapezoid(gauss * loss_formula(np.atleast_1d(x)[:, None] * np.exp(u)),
                     u[1] - u[0])


fluctuation_rows = []
for width_mV in (25.0, 50.0):
    sigma = width_mV * 1e-3 / vt
    x_fl, factor_fl = find_peak(lambda x: fluctuating_loss(x, sigma)[0])
    shape_fl = fluctuating_loss(5 * x_fl, sigma)[0] / factor_fl
    assert factor_fl < peak_factor
    fluctuation_rows.append((width_mV, factor_fl, D_cm * peak_factor / factor_fl,
                             shape_fl))

log_step = 0.1
log_x = np.arange(-400, 401) * log_step
area_uniform = trapezoid(-response(np.exp(log_x)).imag, log_step)
area_fluct = trapezoid(fluctuating_loss(np.exp(log_x), 0.05 / vt), log_step)
assert abs(area_uniform - np.pi / 2) < 1e-5
assert abs(area_fluct - np.pi / 2) < 1e-5

# Other neglected effects
slope_errors = []
for sign in (1, -1):
    shape = np.exp(sign * vt / 0.2 * eps_grid)
    slope_peak = find_peak(lambda x: -response(x, shape)[0].imag)[1]
    slope_errors.append(100 * (slope_peak / peak_factor - 1))
large_total = time_response(x_peak, 0.010 / vt)[2]
amplitude_error = 100 * (-large_total.imag / peak_factor - 1)
R_series = 0.1e-4                                   # ohm m^2
series_error = 100 * (extract(meter(C_dep, R_series)).max() / peak_SI - 1)
hole_ratio = (ni / n_s)**2
depletion_charge = np.sqrt(2 * k_si * eps0 * q * doping * bending)
trap_charge = q * D_cm * 1e4 * 0.5
oxide_field = (depletion_charge + trap_charge) / (k_ox * eps0) * 1e-8
barrier, mass_ratio = 3.1, 0.4
kappa = np.sqrt(2 * mass_ratio * const.m_e * barrier * q) / const.hbar
transmission = np.exp(-2 * kappa * t_ox)
richardson = 4 * np.pi * const.m_e * kB**2 * q / const.h**3
leakage_ratio = richardson * T**2 / vt * transmission / (peak_SI * x_peak / tau)
vt_hot = kB * 350 / q
n_hot = doping * np.exp(-bending / vt_hot)
f_hot = x_peak * cross_section * velocity * np.sqrt(350 / T) * n_hot / (2 * np.pi)
assert hole_ratio < 1e-3 and n_s / Nc < 1e-3 and leakage_ratio < 1e-6

print(f"Peak position omega*tau: {x_peak:.4f}")
print(f"Lambert variable z: {z:.4f}")
print(f"Peak factor: {peak_factor:.4f}; inverse: {1/peak_factor:.4f}")
print(f"Given peak Gp/omega: {peak_uF:.2f} uF/cm^2 = {peak_au:.4e} a.u.")
print(f"Elementary charge: {q:.4e} C")
print(f"Peak / charge: {peak_SI/q*1e-4:.4e} 1/(cm^2 eV)")
print(f"D, continuum: {D_cm:.3e} 1/(cm^2 eV)")
print(f"D, continuum: {D_au:.4e} a.u.; {D_cm*1e-16:.3e} 1/(A^2 eV)")
print(f"D if single time constant: {D_single:.3e} 1/(cm^2 eV)")
print(f"Temperature: {T:.0f} K; kT: {vt:.5f} eV")
print(f"Oxide thickness: {t_ox*1e9:.1f} nm")
print(f"Relative permittivities oxide, Si: {k_ox}, {k_si}")
print(f"Doping: {doping*1e-6:.1e} 1/cm^3; band bending: {bending:.2f} V")
print(f"Cross section: {cross_section*1e4:.1e} cm^2")
print(f"Thermal velocity: {velocity*100:.1e} cm/s")
print(f"Surface electron density: {n_s*1e-6:.3e} 1/cm^3")
print(f"tau: {tau*1e6:.2f} us; peak frequency: {f_peak/1e3:.2f} kHz")
print(f"Fermi level below conduction edge: {fermi_depth:.3f} eV")
print(f"Oxide capacitance: {C_ox*100:.4f} uF/cm^2")
print(f"Depletion capacitance (depletion approximation): {C_dep*100:.4f} uF/cm^2")
print(f"Recovered Gp/omega peak: {recovered.max()*100:.4f} uF/cm^2")
print(f"Raw Gm/omega peak: {raw_peak*100:.4f} uF/cm^2")
print(f"D wrongly read from raw peak: {D_raw:.3e} 1/(cm^2 eV)")
print(f"Height at 5 x peak frequency, continuum: {shape_continuum:.3f} of peak")
print(f"Height at 5 x peak frequency, single: {shape_single:.3f} of peak")
for width_mV, factor_fl, D_fl, shape_fl in fluctuation_rows:
    print(f"Fluctuation {width_mV:.0f} mV: peak factor {factor_fl:.4f}")
    print(f"  implied D: {D_fl:.3e} 1/(cm^2 eV)")
    print(f"  height at 5 x peak frequency: {shape_fl:.3f} of peak")
print(f"Area over ln(omega) / D, uniform: {area_uniform:.5f}")
print(f"Area over ln(omega) / D, 50 mV: {area_fluct:.5f}")
print(f"Peak change, D rising e-fold per 0.2 eV: {slope_errors[0]:+.2f} %")
print(f"Peak change, D falling e-fold per 0.2 eV: {slope_errors[1]:+.2f} %")
print(f"Loss change, 10 mV surface amplitude: {amplitude_error:+.2f} %")
print(f"Series resistance: {R_series*1e4:.2f} ohm cm^2")
print(f"Peak change from series resistance: {series_error:+.2f} %")
print(f"Assumed Nc: {Nc*1e-6:.1e}, ni: {ni*1e-6:.1e} 1/cm^3")
print(f"Hole/electron density at surface: {hole_ratio:.1e}")
print(f"Surface density / Nc (degeneracy): {n_s/Nc:.1e}")
print(f"Oxide field with 0.5 eV of charged states: {oxide_field:.2f} MV/cm")
print(f"Tunnel barrier: {barrier} eV; mass: {mass_ratio} electron masses")
print(f"Tunnelling probability: {transmission:.1e}")
print(f"Leakage / trap conductance, overestimate with E_F at conduction edge: {leakage_ratio:.1e}")
print(f"Peak frequency at 350 K, same bending: {f_hot/1e3:.2f} kHz")
print("all tests passed")
```

Running it gives:

```
Peak position omega*tau: 1.9803
Lambert variable z: 0.2032
Peak factor: 0.4024; inverse: 2.4853
Given peak Gp/omega: 0.10 uF/cm^2 = 4.7560e-04 a.u.
Elementary charge: 1.6022e-19 C
Peak / charge: 6.2415e+11 1/(cm^2 eV)
D, continuum: 1.551e+12 1/(cm^2 eV)
D, continuum: 1.1820e-03 a.u.; 1.551e-04 1/(A^2 eV)
D if single time constant: 1.248e+12 1/(cm^2 eV)
Temperature: 300 K; kT: 0.02585 eV
Oxide thickness: 5.0 nm
Relative permittivities oxide, Si: 3.9, 11.7
Doping: 1.0e+16 1/cm^3; band bending: 0.20 V
Cross section: 1.0e-15 cm^2
Thermal velocity: 1.0e+07 cm/s
Surface electron density: 4.367e+12 1/cm^3
tau: 22.90 us; peak frequency: 13.76 kHz
Fermi level below conduction edge: 0.405 eV
Oxide capacitance: 0.6906 uF/cm^2
Depletion capacitance (depletion approximation): 0.0644 uF/cm^2
Recovered Gp/omega peak: 0.1000 uF/cm^2
Raw Gm/omega peak: 0.0610 uF/cm^2
D wrongly read from raw peak: 9.467e+11 1/(cm^2 eV)
Height at 5 x peak frequency, continuum: 0.577 of peak
Height at 5 x peak frequency, single: 0.385 of peak
Fluctuation 25 mV: peak factor 0.3293
  implied D: 1.895e+12 1/(cm^2 eV)
  height at 5 x peak frequency: 0.683 of peak
Fluctuation 50 mV: peak factor 0.2418
  implied D: 2.581e+12 1/(cm^2 eV)
  height at 5 x peak frequency: 0.819 of peak
Area over ln(omega) / D, uniform: 1.57080
Area over ln(omega) / D, 50 mV: 1.57080
Peak change, D rising e-fold per 0.2 eV: -2.41 %
Peak change, D falling e-fold per 0.2 eV: +7.35 %
Loss change, 10 mV surface amplitude: -1.31 %
Series resistance: 0.10 ohm cm^2
Peak change from series resistance: +0.27 %
Assumed Nc: 2.8e+19, ni: 1.0e+10 1/cm^3
Hole/electron density at surface: 5.2e-06
Surface density / Nc (degeneracy): 1.6e-07
Oxide field with 0.5 eV of charged states: 0.43 MV/cm
Tunnel barrier: 3.1 eV; mass: 0.4 electron masses
Tunnelling probability: 1.7e-25
Leakage / trap conductance, overestimate with E_F at conduction edge: 8.1e-15
Peak frequency at 350 K, same bending: 44.89 kHz
all tests passed
```
